\section*{Margin comments on the linear drain current loss from localised hot-carrier damage}

\noindent\textbf{Conventions.} The transistor is n-channel, $q>0$ is the elementary charge, and $Q$ is the magnitude of the mobile electron charge per unit area. $N$ is the density of acceptor-like interface traps that are occupied by an electron at the bias considered, so each carries the charge $-q$. $C$ is the gate oxide capacitance per unit area, $V_o=V_g-V_t$ is the fresh overdrive, and $W$ is the width. The damage fills a length $d$ of a channel of length $L$ with uniform $N$. The fresh mobility is $\mu_0$ and the damaged one is $\mu_0/(1+aN)$, where $a$ is a scattering parameter with the dimension of an area.

\subsection*{Comment 1. On ``the traps remove a charge $qN$''}

\paragraph{Problem 1.} Show that the mobile charge falls by $qN$ at fixed gate voltage, and decide whether a threshold shift has to be added to this loss.

\paragraph{Solution.} Let $\psi_s$ be the surface potential, $Q_B$ the magnitude of the depletion charge and $V_{FB}$ the fresh flat-band voltage. The voltage balance through the oxide, applied at each point of the channel, is
\begin{equation}
V_g=V_{FB}+\psi_s+\frac{Q+Q_B+qN}{C}.
\label{balance}
\end{equation}
The premise of strong inversion is that $\psi_s$ and $Q_B$ keep their fresh values. With $V_t=V_{FB}+\psi_s+Q_B/C$, equation (\ref{balance}) gives
\begin{equation}
Q=C(V_g-V_t)-qN=CV_o(1-s),\qquad s=\frac{qN}{CV_o}.
\label{charge}
\end{equation}
The same line can be read as a local threshold $V_t+qN/C$ with no further charge loss. The shift and the loss are therefore one effect, and counting both would double it. The condition $s<1$ keeps the damaged segment in inversion.

Take a model transistor at $V_g=$ 5 V with assumed values $V_t=$ 1 V, $C=$ 0.003 F/m$^2$ and $N=$ 0.01 nm$^{-2}$. The traps then remove the fraction $s=$ 0.134 of the local mobile charge.

\subsection*{Comment 2. On ``the damaged length is in series''}

\paragraph{Problem 2.} Find the relative change of channel resistance at small drain voltage, and separate the part due to mobility from the part due to charge.

\paragraph{Solution.} For $V_D\ll V_o$ the fresh charge is taken as the same at every point. A slice $dx$ has the resistance $dx/(W\mu Q)$, and the same current crosses all slices, so their resistances add:
\begin{equation}
R+\Delta R=\frac{L-d}{W\mu_0CV_o}+\frac{d\,(1+aN)}{W\mu_0CV_o(1-s)}.
\end{equation}
The length $L-d$ in the first term matters, because the damaged segment replaces fresh channel. Division by $R=L/(W\mu_0CV_o)$ gives
\begin{equation}
\frac{\Delta R}{R}=\frac{d}{L}(r-1),\qquad r=\frac{1+aN}{1-s},\qquad r-1=\frac{aN+s}{1-s}.
\label{main}
\end{equation}
Here $r$ is the ratio of damaged to fresh sheet resistance. To first order in $N$ the bracket $r-1$ is $aN+s$, so the two mechanisms add. Beyond first order the denominator $1-s$ multiplies both.

The gate voltage separates them. If $V_o$ grows while $N$ and $a$ stay fixed, $s$ tends to zero and $r-1$ tends to $aN$. What remains is the mobility part.

With an assumed $a=$ 50 nm$^2$, the model has $r=$ 1.73. For $L=$ 0.5 $\mu$m and an assumed $d=$ 0.1 $\mu$m, the resistance rises by 14.6\,\%.

\subsection*{Comment 3. On ``an average trap density''}

\paragraph{Problem 3.} The same number of occupied traps is spread evenly over the whole channel. Compare the resistance change with that of the localised damage.

\paragraph{Solution.} Write $\lambda=d/L$. Spreading replaces $N$ by $\lambda N$, hence $s$ by $\lambda s$, and the damaged length by $L$. Equation (\ref{main}) then gives
\begin{equation}
\left(\frac{\Delta R}{R}\right)_{\rm spread}=\frac{\lambda(aN+s)}{1-\lambda s},
\qquad
\frac{(\Delta R/R)_{\rm local}}{(\Delta R/R)_{\rm spread}}=\frac{1-\lambda s}{1-s}.
\label{spread}
\end{equation}
For $\lambda<1$ and $0<s<1$ the ratio exceeds 1: the same traps cost more resistance when they are crowded together. To first order in $N$ the two changes agree. An average density therefore suffices at first order, and it underestimates the change beyond it. In the model the ratio is 1.12.

\subsection*{Comment 4. On ``the loss scales as $1/L$''}

\paragraph{Problem 4.} Convert the resistance change into a loss of linear drain current at fixed $V_D$, and state which of the two quantities scales as $1/L$.

\paragraph{Solution.} Define the length
\begin{equation}
K=d\,(r-1).
\end{equation}
Equation (\ref{main}) becomes $\Delta R/R=K/L$, so the damage acts like an extra length $K$ of fresh channel. Since $I=V_D/R$, the relative current loss is
\begin{equation}
\frac{I_{\rm fresh}-I}{I_{\rm fresh}}=\frac{\Delta R/R}{1+\Delta R/R}=\frac{K}{L+K}.
\label{loss}
\end{equation}
Let $d$, $N$, $a$ and the overdrive be the same for all lengths. Then $K$ does not depend on $L$, and $\Delta R/R$ scales as $1/L$. The current loss approaches $K/L$ in the limit $L\gg K$. At finite $L$, doubling the length multiplies the loss by $(L+K)/(2L+K)$, which is larger than $1/2$.

In the model $K=$ 73.1 nm, and the linear current falls by 12.8\,\%.

\subsection*{Comment 5. On ``screened in forward saturation''}

\paragraph{Problem 5.} The damage sits at the drain end. Find its effect on the saturation current, first with the terminals as they were during stress, then with source and drain interchanged.

\paragraph{Solution.} Let $V(x)$ be the channel potential measured from the terminal that acts as source, and let $x$ be the distance from it. In the gradual-channel description, with a mobility independent of the lateral field, the current obeys
\begin{equation}
I\,dx=W\mu\left[C(V_o-V)-qN\right]dV.
\label{gca}
\end{equation}

\emph{Forward.} Let the drain voltage be high enough that the fresh charge $C(V_o-V)$ vanishes at a pinch-off point $x_p\le L-d$. Between the source and $x_p$ there are no traps, and integration of (\ref{gca}) from $V=0$ to $V=V_o$ gives
\begin{equation}
I_{\rm sat}=\frac{W\mu_0CV_o^2}{2x_p}.
\label{sat}
\end{equation}
Neither $N$ nor $a$ appears. The screening is complete if $x_p$ stays fixed. If the trapped charge moves the pinch-off point by a small $\delta$, the relative current change is $-\delta/x_p$. This is the one route by which damage beyond pinch-off enters equation (\ref{sat}).

\emph{Reverse.} The damage now fills $0<x<d$. Let pinch-off lie at the same distance $p>d$ before and after damage. Set $\ell=d/p$, $v=V(d)/V_o$ and $i=Ip/(W\mu_0CV_o^2)$, so that the fresh value is $i=1/2$. Integration over the two segments gives
\begin{equation}
i\,\ell\,(1+aN)=(1-s)v-\frac{v^2}{2},\qquad i\,(1-\ell)=\frac{(1-v)^2}{2},
\label{reverse}
\end{equation}
with $v<1-s$, so that the damaged segment keeps mobile charge. To first order in $\ell$ the first equation yields $v=r\ell/2$. The second then yields
\begin{equation}
i=(1+\ell)\left(\frac12-\frac{r\ell}{2}\right)=\frac12\left[1-\ell\,(r-1)\right].
\end{equation}
For $p=L$ the relative loss is $(d/L)(r-1)$, which is also the first-order loss of the linear current. Interchanging the terminals thus brings back in saturation what the forward connection hides.

Solving (\ref{reverse}) without the expansion, for the model with $p=L$, gives a reverse saturation loss of 13.1\,\%.

\subsection*{Comment 6. On ``the channel'' when a second path lies beneath it}

\paragraph{Problem 6.} In an n-channel LDMOS transistor the gate on its thin oxide extends over the n-type drift layer up to the field oxide edge. Electrons there flow in an accumulation layer and, beneath it, in the drift layer. Find the resistance change when a length $d_g$ on this gate side of the edge is damaged.

\paragraph{Solution.} Let the accumulation charge be $Q_a=C(V_g-V_a)$, where $V_a$ is the gate voltage at which accumulation begins, and let its mobility be $\mu_a$. The drift layer has the mobile electron density $D$ per unit area and the mobility $\mu_b$. The sheet conductances are
\begin{equation}
G_a=\mu_aQ_a,\qquad G_b=q\mu_bD.
\end{equation}
The premises are a small drain voltage and a potential that is uniform over the depth in each segment, so that $G_a$ and $G_b$ add. The surface potential in accumulation is held fixed. For $qN<Q_a$ the argument of Comment 1 then takes the whole charge loss from the accumulation layer, and $G_b$ is unchanged. With the same form of mobility loss,
\begin{equation}
G_a\rightarrow\frac{G_a}{r_a},\qquad r_a=\frac{1+aN}{1-qN/Q_a},
\end{equation}
\begin{equation}
\Delta R_g=\frac{d_g}{W}\left[\frac{1}{G_a/r_a+G_b}-\frac{1}{G_a+G_b}\right].
\label{gate}
\end{equation}
For $G_b\rightarrow0$ this becomes $d_g(r_a-1)/(WG_a)$, the series result of Comment 2. For $G_b>0$ the drift layer carries current past the damage. Since $G_a/r_a>0$, the change stays below
\begin{equation}
\frac{d_g}{W}\left[\frac{1}{G_b}-\frac{1}{G_a+G_b}\right].
\label{cap}
\end{equation}

\subsection*{Comment 7. On ``on-resistance drift at the field oxide edge''}

\paragraph{Problem 7.} The damage of Problem 6 continues for a length $d_f$ under the field oxide. Find the relative drift of the on-resistance, and evaluate it for damage centred on the edge.

\paragraph{Solution.} Under the field oxide the drift layer alone conducts. Take as premises that the field of the trapped electrons ends entirely on donors of the drift layer, and that the mobility $\mu_b$ in its depth is unchanged. The layer then loses $N$ electrons per unit area, and for $N<D$
\begin{equation}
\Delta R_f=\frac{d_f}{WG_b}\left[\frac{1}{1-N/D}-1\right]=\frac{d_f}{WG_b}\,\frac{N}{D-N}.
\label{field}
\end{equation}
This is the bracket of (\ref{main}) with $a=0$ and with $qD$ in place of $CV_o$. It contains no gate voltage, whereas $\Delta R_g$ depends on $V_g$ through $Q_a$.

Let the accumulation section have length $L_a$, the section under the field oxide length $L_f$, and the channel sheet conductance $G_c=\mu_0CV_o$. The fresh on-resistance is the series sum
\begin{equation}
R_{\rm on}=\frac1W\left[\frac{L}{G_c}+\frac{L_a}{G_a+G_b}+\frac{L_f}{G_b}\right],
\end{equation}
and the drift is
\begin{equation}
\frac{\Delta R_{\rm on}}{R_{\rm on}}=\frac{\Delta R_g+\Delta R_f}{R_{\rm on}}.
\label{drift}
\end{equation}

The model device keeps the values of $V_g$, $V_t$, $C$, $N$, $a$ and $L$ given above and has $W=$ 100 $\mu$m. Its further parameters are assumed:
\begin{itemize}
\item voltage and lengths: $V_a=$ 0.2 V, $L_a=$ 0.5 $\mu$m, $L_f=$ 2 $\mu$m;
\item mobilities: $\mu_0=$ 400, $\mu_a=$ 600 and $\mu_b=$ 1000 cm$^2$/(V\,s);
\item drift layer density: $D=$ 0.02 nm$^{-2}$.
\end{itemize}
These give $R_{\rm on}=$ 77.1 $\Omega$.

If the whole damaged length of 0.1 $\mu$m lies on the gate side, equation (\ref{gate}) gives $\Delta R_g=$ 0.357 $\Omega$, below the bound (\ref{cap}) of 2.28 $\Omega$. If it lies wholly under the field oxide, equation (\ref{field}) gives $\Delta R_f=$ 3.12 $\Omega$. In this model the same traps cost 8.74 times as much resistance on the field oxide side.

Both changes are proportional to their lengths. Damage centred on the edge, with half the length on each side, therefore gives
\begin{equation}
\Delta R_{\rm on}=\frac{\Delta R_g+\Delta R_f}{2},
\end{equation}
where $\Delta R_g$ and $\Delta R_f$ are the two full-length values just found. The sum is 1.74 $\Omega$, an on-resistance drift of 2.26\,\%. By equation (\ref{loss}), with $\Delta R_{\rm on}/R_{\rm on}$ in place of $\Delta R/R$, the linear drain current falls by 2.21\,\%.

The $1/L$ law has become a $1/R_{\rm on}$ law. Doubling the channel length $L$ alone multiplies the relative drift by 0.881, not by $1/2$, because the other two sections keep their resistance.

In forward saturation with pinch-off inside the channel, both damaged segments lie beyond $x_p$. Equation (\ref{sat}) then gives the same current before and after damage for fixed $x_p$, while the on-resistance has drifted.